TRANSIENT HOT-WIRE LOGARITHMIC LAW: SOLUTION KEY (30 marks)

QUESTION

A long straight metal line of radius a is buried in a thick dielectric. From t = 0 it dissipates a constant power q per unit length. The dielectric has conductivity k, heat capacity per volume C and diffusivity α = k/C, all constant. In the model the heat is released on the axis r = 0, the cross-section of the line has the thermal properties of the dielectric, and the cylinder r = b > a is held at the initial temperature. ΔT(t) is the temperature rise at r = a.

(a) Derive the logarithmic law for ΔT by superposing heat pulses, and find the time window in which its slope gives k. [10]
(b) Derive the same results by Laplace transformation. [10]
(c) State what each route assumes. [4]
(d) Find k and α from two readings, and bound the error in k. [6]

NOTATION AND RESULT

ln is the natural logarithm and γ is Euler's constant, with e^γ = 1.781. Write

θ₀ = q/(4πk),  t_a = a²/(4α),  t_b = b²/(4α),
E₁(x) = ∫ from x to ∞ of (e^(−y)/y) dy,  x > 0.

U(r,t) is the rise in an unbounded medium, V(r,t) is the rise with the cold cylinder at r = b, and W = U − V. Thus ΔT(t) = V(a,t), which becomes U(a,t) when b → ∞. The results to be shown are:

(1) U(a,t) = θ₀ E₁(a²/(4αt))

(2) U(a,t) = θ₀ [ ln(4αt/(a² e^γ)) + a²/(4αt) − … ]

(3) θ₀ (e^(−t_a/t) − e^(−t_b/t)) ≤ dΔT/d ln t ≤ θ₀ e^(−t_a/t),  for 0 < t ≤ t_b

When t_a/t → 0 and t/t_b → 0, both bounds in (3) tend to θ₀. Hence

(4) k = q / (4π dΔT/d ln t),  for a²/α ≪ t ≪ b²/α.

(a) FIRST ROUTE: SUPERPOSITION OF HEAT PULSES

Step 1. One pulse. [2]
Let heat Q per unit length be released on the axis of the unbounded medium at time zero. The rise after a time τ is

g(r,τ) = Q/(4πkτ) · exp(−r²/(4ατ)).

Differentiation gives

∂g/∂τ = g · [−1/τ + r²/(4ατ²)],
α (1/r) ∂/∂r (r ∂g/∂r) = g · [−1/τ + r²/(4ατ²)],

so g obeys the heat equation. Its heat content per length is

∫ from 0 to ∞ of C g 2πr dr = C · Q/(4πkτ) · 4πατ = Q,

and as τ → 0 this heat is concentrated on the axis.

Step 2. Constant power. [2]
The heat equation is linear, so the pulses q dτ of all ages τ between 0 and t add up:

U(r,t) = θ₀ ∫ from 0 to t of exp(−r²/(4ατ)) dτ/τ.

With y = r²/(4ατ) one has dτ/τ = −dy/y, and the limits become ∞ and r²/(4αt). Therefore U(r,t) = θ₀ E₁(r²/(4αt)), which is (1) at r = a.

Step 3. Small argument. [3]
Put x = t_a/t. Integration by parts gives

E₁(x) = −e^(−x) ln x + ∫ from x to ∞ of e^(−y) ln y dy.

The integral of e^(−y) ln y from 0 to ∞ equals −γ. The part from 0 to x, again by parts, is

∫ from 0 to x of e^(−y) ln y dy = (1 − e^(−x)) ln x − ∫ from 0 to x of ((1 − e^(−y))/y) dy.

Subtracting this part from −γ and collecting the logarithms,

E₁(x) = −γ − ln x + ∫ from 0 to x of ((1 − e^(−y))/y) dy = −γ − ln x + x − x²/4 + …

Since −γ − ln x = ln(4αt/(a² e^γ)), this is (2).

Step 4. Slope and outer cylinder. [3]
The integral in Step 2 gives t ∂U/∂t = θ₀ e^(−t_a/t) at r = a.

U and V have the same source, so W obeys the source-free heat equation for 0 ≤ r < b. It starts from zero and equals θ₀ E₁(t_b/t) at r = b. Its rate w = ∂W/∂t obeys the same equation, starts from zero and has the boundary value

w(b,t) = θ₀ e^(−t_b/t)/t.

By the maximum principle, w(a,t) lies between zero and the largest boundary value reached up to time t. The derivative of e^(−t_b/t)/t is e^(−t_b/t) (t_b − t)/t³, which is not negative for t ≤ t_b. The largest value is therefore the latest one, and

0 ≤ t ∂W/∂t ≤ θ₀ e^(−t_b/t) at r = a.

Subtracting t ∂W/∂t from t ∂U/∂t gives (3), and with it (4).

(b) SECOND ROUTE: LAPLACE TRANSFORMATION

Step 1. Transformed problem. [3]
Let F̄(s) = ∫ from 0 to ∞ of e^(−st) F(t) dt with s > 0, and λ = √(s/α). Since U = 0 at t = 0,

d²Ū/dr² + (1/r) dŪ/dr = λ² Ū.

The solutions are the modified Bessel functions I₀(λr) and K₀(λr). Boundedness as r → ∞ removes I₀. The source requires −2πr k dŪ/dr → q/s as r → 0. Because −z K₀′(z) → 1 as z → 0, the coefficient of K₀ is q/(2πks), and

Ū = (2θ₀/s) K₀(λr).

Step 2. Slope. [2]
K₀ has the integral representation

2K₀(λr) = ∫ from 0 to ∞ of e^(−st) · exp(−r²/(4αt)) dt/t.

The transform of ∂U/∂t is sŪ = 2θ₀ K₀(λr), so ∂U/∂t = θ₀ exp(−r²/(4αt))/t. At r = a this gives t ∂U/∂t = θ₀ e^(−t_a/t). Integration from time zero, with y = t_a/t′, gives (1).

Step 3. Additive constant. [3]
Define D(t) = U(a,t)/θ₀ − ln(t/t_a). Then

dD/dt = −(1 − e^(−t_a/t))/t.

At large t this falls off as −t_a/t², so D has a finite limit. By the final-value theorem the limit equals that of sD̄ as s → 0. The transform of ln(t/t_a) is −[γ + ln(s t_a)]/s, and λa = 2√(s t_a), so

sD̄ = 2K₀(2√(s t_a)) + γ + ln(s t_a).

For small z, K₀(z) = −ln(z/2) − γ + terms that vanish with z. Hence

sD̄ → −ln(s t_a) − 2γ + γ + ln(s t_a) = −γ.

Integrating dD/dt back from infinite time,

D(t) = −γ + ∫ from t to ∞ of (1 − e^(−t_a/t′)) dt′/t′ = −γ + t_a/t − (t_a/t)²/4 + …

Adding ln(t/t_a) and multiplying by θ₀ gives (2).

Step 4. Outer cylinder. [2]
The transformed rise that vanishes at r = b and has the same source is

V̄ = (2θ₀/s) [K₀(λr) − K₀(λb) I₀(λr)/I₀(λb)].

At r = a the transform of ∂W/∂t is therefore 2θ₀ K₀(λb) · H(s), with H = I₀(λa)/I₀(λb). By Step 2 the factor 2θ₀ K₀(λb) is the transform of θ₀ e^(−t_b/t)/t.

Let j_n be the positive zeros of the Bessel function J₀. The product I₀(z) = Π (1 + z²/j_n²) makes H a product of the factors

(1 + ρsτ_n)/(1 + sτ_n) = ρ + (1 − ρ)/(1 + sτ_n),  ρ = a²/b²,  τ_n = b²/(α j_n²).

Each factor is the transform of a non-negative distribution of delays with total weight 1: a weight ρ at zero delay and a decaying exponential of weight 1 − ρ. Products of transforms correspond to convolutions, which keep both properties. Since H(s) → 1 as s → 0, the continuity theorem for Laplace transforms carries them over to the infinite product.

So ∂W/∂t at r = a is a sum of earlier values of θ₀ e^(−t_b/t′)/t′ with non-negative weights of total at most 1. For t ≤ t_b these values rise with t′, because the logarithm of e^(−t_b/t′)/t′ has the derivative (t_b − t′)/t′². Hence 0 ≤ t ∂W/∂t ≤ θ₀ e^(−t_b/t), and (3) and (4) follow.

(c) WHAT EACH ROUTE ASSUMES

Both routes [2]:
– k and C are independent of position, time and temperature.
– The power q is constant from t = 0, and the initial temperature is uniform.
– Heat flows radially, with no variation along the line.
– The source lies on the axis, the line has the properties of the dielectric, and no thermal resistance separates the two.
– The cylinder r = b stays at the initial temperature.

First route [1]:
– The rise is the sum of the responses to the pulses, which uses linearity and the pulse solution of the unbounded medium.
– W and its rate are continuous up to r = b and to t = 0, as the maximum principle requires.

Second route [1]:
– The rise has a Laplace transform for every s > 0, and this transform stays bounded as r → ∞.
– The final-value theorem is applied to a function already shown to have a finite limit.
– The integral representation, the small-argument form and the product form of the Bessel functions are taken as known.

(d) TWO READINGS

The data describe a model system: a = 50 nm, b = 20000 nm, q = 20 W/m. The readings are ΔT₁ = 5.68 K at t₁ = 10⁻⁷ s and ΔT₂ = 11.78 K at t₂ = 10⁻⁵ s.

Conductivity. [2]
With L = ln(t₂/t₁) = 4.61, the logarithmic law gives

k = qL/(4π(ΔT₂ − ΔT₁)) = 1.20 W/(m·K),
θ₀ = q/(4πk) = 1.32 K.

Diffusivity. [2]
Solving the logarithmic term of (2) for α at t₂,

α = (a² e^γ/(4t₂)) · exp(ΔT₂/θ₀) = 8.11 × 10⁻⁷ m²/s.

Error bound. [2]
This α gives the estimates t_a = 7.71 × 10⁻¹⁰ s and t_b = 1.23 × 10⁻⁴ s, so t_a < t₁ < t₂ < t_b. Now integrate (3) over ln t from t₁ to t₂, using e^(−t_a/t) ≥ 1 − t_a/t. With the true θ₀ of the model,

θ₀ [L − t_a/t₁ − E₁(t_b/t₂)] ≤ ΔT₂ − ΔT₁ ≤ θ₀ L.

The k computed above is therefore not below the true k of the model. The true k is lower by at most the fraction

[t_a/t₁ + E₁(t_b/t₂)]/L = 0.17 %,

evaluated with the estimated t_a and t_b and with the readings taken as free of error.